# Size and binding energy of the Wannier-Mott exciton in GaAs

## Problem

An electron in the conduction band of GaAs and a hole in the valence band attract each other and can form a bound pair, an exciton. Take the reduced mass of the pair to be $\mu=0.058\,m_0$, where $m_0$ is the free-electron mass, and the relative permittivity to be $\varepsilon=12.9$. Both are model inputs of roughly the size appropriate to GaAs, not precise measured values; the last section gives the size of the corrections for the real crystal.

(a) Find the Bohr radius and the binding energy of the lowest exciton state.

(b) GaAs has an fcc lattice with cubic lattice constant $a_L\approx0.57$ nm, a rough value. How many primitive unit cells does the exciton cover?

The model has isotropic parabolic bands and an attraction screened by the constant $\varepsilon$. It leaves out electron-hole exchange and the degeneracy and anisotropy of the valence band. The pair as a whole is at rest. The binding energy $R$ is a positive number, the distance of the exciton level below the band gap $E_g$.

## First estimate by scaling

At separation $r$ the potential energy is $-C/r$, with

$$C=\frac{e^2}{4\pi\varepsilon_0\varepsilon}
=\frac{(1.602\times10^{-19}\ \text{C})^2}{4\pi\,(8.854\times10^{-12}\ \text{F/m})\,(12.9)}
=1.788\times10^{-29}\ \text{J m}.$$

Confining the pair to a distance $d$ costs a kinetic energy of order $\hbar^2/(\mu d^2)$. This cost grows faster than the attraction $C/d$ as $d$ shrinks, so the size should be set by the distance at which the two are comparable:

$$\frac{\hbar^2}{\mu d^2}=\frac{C}{d}\quad\Rightarrow\quad d=\frac{\hbar^2}{\mu C}.$$

With $\mu=0.058\,m_0=5.283\times10^{-32}$ kg,

$$d=\frac{(1.0546\times10^{-34}\ \text{J s})^2}{(5.283\times10^{-32}\ \text{kg})(1.788\times10^{-29}\ \text{J m})}\approx1.18\times10^{-8}\ \text{m},$$

or about 12 nm. The corresponding energy is $C/d\approx1.52\times10^{-21}$ J, or about 9.5 meV. Numerical factors of order one are unknown at this stage, in the length as well as in the energy.

## Exact solution of the model

### From the Bethe-Salpeter equation to a hydrogen problem

Let $A(\mathbf k)$ be the amplitude for an electron lifted from the valence to the conduction band at wave vector $\mathbf k$. With parabolic bands, the lifting costs

$$\left(E_g+\frac{\hbar^2k^2}{2m_e}\right)-\left(-\frac{\hbar^2k^2}{2m_h}\right)=E_g+\frac{\hbar^2k^2}{2\mu},\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h},$$

where $m_e$ and $m_h$ are the electron and hole masses. The screened attraction scatters the pair from $\mathbf k'$ to $\mathbf k$. Keep only pair creation (no coupling to de-excitation amplitudes), drop exchange, and replace the overlaps of the lattice-periodic Bloch factors by one, which is reasonable for nondegenerate bands when only small $k$ matter. The Bethe-Salpeter equation for the pair energy $E$ is then

$$\left(E_g+\frac{\hbar^2k^2}{2\mu}-E\right)A(\mathbf k)=\int\!\frac{d^3k'}{(2\pi)^3}\,\frac{e^2}{\varepsilon_0\varepsilon|\mathbf k-\mathbf k'|^2}\,A(\mathbf k').$$

Define the envelope function $\psi(\mathbf r)=\int\frac{d^3k}{(2\pi)^3}A(\mathbf k)e^{i\mathbf k\cdot\mathbf r}$, multiply the equation by $e^{i\mathbf k\cdot\mathbf r}$ and integrate over $\mathbf k$. On the left, $k^2$ becomes $-\nabla^2$. On the right, put $\mathbf q=\mathbf k-\mathbf k'$. The exponential splits into $e^{i\mathbf q\cdot\mathbf r}e^{i\mathbf k'\cdot\mathbf r}$, the $\mathbf k'$ integral gives $\psi(\mathbf r)$, and the $\mathbf q$ integral is

$$\int\!\frac{d^3q}{(2\pi)^3}\frac{e^{i\mathbf q\cdot\mathbf r}}{q^2}
=\frac{2\pi}{(2\pi)^3}\int_0^\infty\!dq\,\frac{2\sin qr}{qr}
=\frac{1}{2\pi^2r}\cdot\frac{\pi}{2}=\frac1{4\pi r}.$$

The factor $2\sin(qr)/(qr)$ comes from integrating $e^{iqr\cos\theta}$ over $\cos\theta$, and $\int_0^\infty \sin(t)/t\,dt=\pi/2$. Multiplication by $e^2/(\varepsilon_0\varepsilon)$ gives $C/r$. Hence

$$\left(-\frac{\hbar^2}{2\mu}\nabla^2-\frac{C}{r}\right)\psi=(E-E_g)\,\psi .$$

This is the Wannier equation, with $\mathbf r$ the position of the electron relative to the hole.

The same reduced mass appears if one starts from two particles in real space. For one Cartesian component let $X=(m_ex_e+m_hx_h)/M$, $M=m_e+m_h$ and $x=x_e-x_h$. The chain rule gives

$$\partial_{x_e}=\frac{m_e}{M}\partial_X+\partial_x,\qquad \partial_{x_h}=\frac{m_h}{M}\partial_X-\partial_x .$$

Squaring, dividing by the respective masses and adding, the mixed terms $+\frac2M\partial_X\partial_x$ and $-\frac2M\partial_X\partial_x$ cancel, and

$$\frac{1}{m_e}\partial_{x_e}^2+\frac1{m_h}\partial_{x_h}^2=\frac1M\partial_X^2+\frac1\mu\partial_x^2 .$$

For a pair at rest the $X$ term contributes nothing.

### The ground state

The lowest state follows from completing a square. Let $\psi$ be any normalized bound-state function, $\hat{\mathbf r}$ the radial unit vector and $a$ a positive length still to be chosen. Then

$$0\le\int\left|\nabla\psi+\frac{\hat{\mathbf r}}{a}\psi\right|^2d^3r
=\int|\nabla\psi|^2d^3r+\frac1a\int\hat{\mathbf r}\cdot\nabla|\psi|^2\,d^3r+\frac1{a^2},$$

because the two cross terms add up to $\hat{\mathbf r}\cdot(\psi^*\nabla\psi+\psi\nabla\psi^*)/a$. Integrate the middle term by parts. The surface term at infinity vanishes since $\psi$ decays, and the one on a small sphere around the origin vanishes with the area of that sphere. The divergence needed is $\nabla\cdot\hat{\mathbf r}=r^{-2}\,d(r^2)/dr=2/r$, so the middle term equals $-\frac2a\int|\psi|^2/r\,d^3r$. Multiplying everything by $\hbar^2/(2\mu)$ gives

$$\frac{\hbar^2}{2\mu}\int|\nabla\psi|^2d^3r-\frac{\hbar^2}{\mu a}\int\frac{|\psi|^2}{r}d^3r+\frac{\hbar^2}{2\mu a^2}\ge0 .$$

Choose $a$ so that the coefficient of the second term is the actual strength of the attraction, $\hbar^2/(\mu a)=C$:

$$a=\frac{\hbar^2}{\mu C}=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2}.$$

The first two terms are then the mean energy measured from $E_g$, and this energy cannot lie below $-\hbar^2/(2\mu a^2)$. The bound is reached when the square vanishes everywhere, $\nabla\psi=-\hat{\mathbf r}\psi/a$. Such a function has no angular dependence and obeys $d\psi/dr=-\psi/a$, so $\psi=Ne^{-r/a}$. Normalization requires

$$1=4\pi N^2\int_0^\infty r^2e^{-2r/a}dr=4\pi N^2\,\frac{2}{(2/a)^3}=\pi a^3N^2 .$$

The ground state and its binding energy are therefore

$$\psi(r)=\frac{e^{-r/a}}{\sqrt{\pi a^3}},\qquad R=\frac{\hbar^2}{2\mu a^2}=\frac{C}{2a}=\frac{\mu e^4}{2(4\pi\varepsilon_0\varepsilon)^2\hbar^2}.$$

### Numbers for part (a)

The length $a$ is the same combination as $d$, so $a=1.177\times10^{-8}$ m. The energy is

$$R=\frac{1.788\times10^{-29}\ \text{J m}}{2\,(1.177\times10^{-8}\ \text{m})}=7.60\times10^{-22}\ \text{J}.$$

In customary units,

$$a\approx12\ \text{nm},\qquad R\approx4.7\ \text{meV}.$$

Setting $\mu=m_0$ and $\varepsilon=1$ in the formulas gives hydrogen with a fixed nucleus, which provides a second route to the numbers:

$$R=13.6057\ \text{eV}\times\frac{0.058}{12.9^2}=4.74\times10^{-3}\ \text{eV},\qquad a=0.052918\ \text{nm}\times\frac{12.9}{0.058}=11.8\ \text{nm}.$$

The small mass and the strong screening both enlarge the orbit and weaken the binding. Screening enters the energy squared, so a 1% increase of $\varepsilon$ lowers $R$ by about 2%.

The energy corresponds to a temperature $R/k_B\approx55$ K. At room temperature the thermal energy is thus several times the binding energy.

### Part (b): the cells covered

The exciton has no sharp edge, so "covered" needs a definition. Fix the hole and draw a sphere of radius $a$ around it. The cubic cell of an fcc lattice contains four lattice points, so a primitive cell has the volume $a_L^3/4=0.0463\ \text{nm}^3$. The number of primitive cells in the sphere is

$$N_{\text{cell}}=\frac{4\pi a^3/3}{a_L^3/4}=\frac{6829\ \text{nm}^3}{0.0463\ \text{nm}^3}\approx1.5\times10^5 .$$

An error of 1% in $a_L$ changes this count by about 3%.

How much of the exciton lies in that sphere? With $t=r/a$, the probability of finding the electron within $xa$ of the hole is

$$P(x)=4\int_0^x t^2e^{-2t}dt=1-e^{-2x}(1+2x+2x^2).$$

Differentiating the right side gives $2e^{-2x}(1+2x+2x^2)-e^{-2x}(2+4x)=4x^2e^{-2x}$, and both sides vanish at $x=0$. At $x=1$ this is $P=1-5e^{-2}\approx0.32$, so the sphere of radius $a$ holds about a third of the probability. Solving $P(x)=0.9$ numerically gives $x=2.66$, a radius of about 31 nm. That sphere contains $2.66^3\approx19$ times as many cells, about $2.8\times10^6$.

## Comparison of estimate and exact solution

| Quantity | Scaling estimate | Exact in this model |
|---|---|---|
| Length | $\hbar^2/(\mu C)\approx12$ nm | $a\approx12$ nm |
| Energy | $C/d\approx9.5$ meV | $R=C/(2a)\approx4.7$ meV |

The combination $\hbar^2/(\mu C)$ is the only length that can be formed from $\hbar$, $\mu$ and $C$, so the two lengths must agree up to a numerical factor. That this factor is exactly one is an accident of two choices: the estimate used $\hbar^2/(\mu d^2)$ for the kinetic energy (with $\hbar^2/(2\mu d^2)$ it would give $d=a/2$), and the size was measured by the decay length $a$ of $\psi$. Another measure of size brings a different factor. The mean separation, for example, is

$$\langle r\rangle=4a\int_0^\infty t^3e^{-2t}dt=4a\cdot\frac{6}{16}=\frac32a .$$

The estimated energy is too large by a factor of two, for a definite reason. In the ground state

$$\left\langle\frac1r\right\rangle=\frac4a\int_0^\infty t\,e^{-2t}dt=\frac1a,$$

so the mean potential energy is $-C/a$, whose magnitude is the estimate. The mean kinetic energy follows from $|\nabla\psi|^2=\psi^2/a^2$ and equals $\hbar^2/(2\mu a^2)=C/(2a)$. It cancels half of the potential energy, and the estimate had left it out.

## Does the result support its own assumptions?

The radius is about 21 lattice constants, so the envelope varies slowly from cell to cell. In wave-vector space, $\langle k^2\rangle=\int|\nabla\psi|^2d^3r=1/a^2$, and the typical wave number is $1/a=0.085\ \text{nm}^{-1}$. The nearest face of the Brillouin zone lies halfway to the shortest reciprocal lattice vector, $(2\pi/a_L)(1,1,1)$, at $\sqrt3\,\pi/a_L\approx9.5\ \text{nm}^{-1}$. The ratio is about 0.009. The exciton is built from states close to the band edge. This is necessary for parabolic bands and for Bloch overlaps near one, but not sufficient: both also require the energies and the interband coupling at $k\sim1/a$ to be small compared with $E_g$. For the GaAs conduction band ($E_g\approx1.52$ eV, $m_e\approx0.067\,m_0$, Kane energy about 29 eV) they are: nonparabolicity raises $R$ by about 0.04 meV, and the squared overlap of the Bloch factors at $\mathbf k$ and $-\mathbf k$ with $k=1/a$ is about 0.99. At the same $k$ and the same coupling, a gap of 0.2 eV would bring that overlap down to about 0.56. A small $k$ does not remove the neglect of valence-band degeneracy: at a degenerate band edge the Bloch functions depend on the direction of $\mathbf k$ however small $k$ is, and their overlaps need not approach one. In GaAs this neglect changes the digits shown. With $m_e\approx0.067\,m_0$, the input $\mu=0.058\,m_0$ corresponds to a pure heavy hole of mass $0.43\,m_0$. For the degenerate band the leading term is instead $m_0/\mu=m_0/m_e+\gamma_1$, which gives $\mu\approx0.046\,m_0$. With Luttinger parameters $\gamma_1,\gamma_2,\gamma_3\approx6.98,\ 2.06,\ 2.93$ and the same $\varepsilon$, the four-band problem gives $R\approx3.9$ meV and $1/\langle1/r\rangle\approx14$ nm, so a sphere of that radius holds about 1.75 times as many cells.

If $\varepsilon$ were smaller or $\mu$ larger, $a$ would shrink. Once it approached $a_L$, the parabolic bands and the single constant $\varepsilon$ would both lose their justification. Static screening has a further condition: the lattice must be able to follow the pair's motion, which requires $R$ to be small compared with the optical phonon energy. A large radius does not by itself guarantee this. In GaAs the longitudinal optical phonon energy is about 36 meV, so the ratio is about 0.13. The condition is met only moderately: a simple distance-dependent (Haken) screening with high-frequency permittivity 10.9 raises $R$ from 4.7 to about 4.9 meV, an estimate of the size of the correction rather than a precise value.

The numerical check checks the energy and radius by diagonalizing the radial Hamiltonian on a grid, and the cell count by enumerating the lattice points inside the sphere.

## Numbers as computed

```
Reduced mass / electron mass: 0.058
Reduced mass: 5.2834e-32 kg
Relative permittivity: 12.9
Lattice constant (rough input): 0.57 nm
Reduced Planck constant: 1.054572e-34 J s
Elementary charge: 1.602177e-19 C
Vacuum permittivity: 8.854188e-12 F/m
Electron mass: 9.109384e-31 kg
Screened e^2/(4 pi eps0 eps): 1.7884e-29 J m
Hydrogen Rydberg energy: 13.6057 eV
Hydrogen Bohr radius: 0.052918 nm
Energy scale factor mu/(m0 eps^2): 3.4854e-04
Length scale factor eps m0/mu: 222.41
Exciton Bohr radius: 1.1770e-08 m = 11.77 nm
Exciton Rydberg: 7.5977e-22 J = 4.742 meV
Grid binding energy: 4.742 meV
Grid radius 1/<1/r>: 11.77 nm
Exciton Rydberg / k_B: 55.0 K
Bohr radius / lattice constant: 20.6
Primitive cell volume: 0.0463 nm^3
Volume of sphere of radius a: 6829 nm^3
Primitive cells in sphere (volume ratio): 1.475e+05
Primitive cells in sphere (point count): 147437
Conventional cubic cells in sphere: 3.688e+04
Probability inside radius a: 0.3233
Radius holding 90% / Bohr radius: 2.661
Radius holding 90%: 31.3 nm
Primitive cells in 90% sphere: 2.78e+06
Typical wave number 1/a: 0.0850 nm^-1
Nearest zone boundary: 9.55 nm^-1
Typical wave number / zone boundary: 0.0089
```
